**Auger triples and the lifetime ratio of two and three pairs**

A nanocrystal with N electrons and N holes has N²(N−1)/2 electron-electron-hole triples and as many electron-hole-hole triples. If the rates are equal within each kind and independent of N, the mean dwell times τ_N obey τ_2/τ_3 = 9/2. The program asserts the count by listing triples, and the addition of initial rates in definite configurations by applying fermion operators to occupation states. These rates persist, and so set the dwell times, if coherence between configurations plays no part. It also asserts that the ratio survives different rates for the two kinds. For unequal triples, it asserts that the mean rates over equally likely configurations obey W_3/W_2 = 9/2; the dwell times then have the ratio 9/2 if carriers also hop between configurations much faster than they recombine. Random clocks, one per triple, give a ratio of 4.496, and a matrix exponential confirms the populations of the cascade from three pairs to one. For rough CdSe-like inputs with τ_2 = 50 ps, the output gives τ_3 = 11.1 ps. Further assertions cover two models in which the ratio changes: a third electron in a P level, where x is the rate of its triples relative to all others, taken as equal for both kinds, and the ratio is 2.25(1+x), and spin exchange, where the printed ratios of rates, averaged over the spins of the third carriers, run from 3 to 6.

## Numerical verification

```python
"""
Auger decay of a nanocrystal holding N electrons and N holes.
Result under test: there are N^2(N-1)/2 electron-electron-hole (eeh) triples
and as many electron-hole-hole (ehh) triples. If all triples of one kind have
the same rate, independent of N, the dwell times obey tau_2/tau_3 = 9/2.
Symbols: k = rate of one triple, W_N = total rate of N -> N-1, tau_N = 1/W_N.
The program also tests when unequal triple rates change the ratio.
"""
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.linalg import expm, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import spherical_jn

rng = np.random.default_rng(12345)


def triples_formula(n):
    return n * n * (n - 1) // 2


def list_triples(n):
    eeh = [(pair, h) for pair in combinations(range(n), 2) for h in range(n)]
    ehh = [(e, pair) for e in range(n) for pair in combinations(range(n), 2)]
    return eeh, ehh


for n in range(1, 8):
    eeh, ehh = list_triples(n)
    assert len(eeh) == len(ehh) == triples_formula(n)

# ---- Golden-rule strengths from fermion operators on occupation states ----
LEVELS = 4                       # levels for electrons and for holes
HOT_E, HOT_H = 2 * LEVELS, 2 * LEVELS + 1


def act(state, mode, create):
    """Apply one fermion operator; return new bit state and sign (0 if none)."""
    occupied = (state >> mode) & 1
    if occupied == int(create):
        return state, 0
    below = state & ((1 << mode) - 1)
    return state ^ (1 << mode), (-1) ** bin(below).count("1")


def act_string(state, operators):
    sign = 1
    for mode, create in operators:
        state, factor = act(state, mode, create)
        if factor == 0:
            return state, 0
        sign *= factor
    return state, sign


def configurations(n):
    result = []
    for electrons in combinations(range(LEVELS), n):
        for holes in combinations(range(LEVELS), n):
            result.append(sum(1 << e for e in electrons)
                          + sum(1 << (LEVELS + h) for h in holes))
    return result


def strength_matrix(n, amp_e, amp_h):
    """Matrix of H^dagger H between all N-pair configurations."""
    columns = []
    for start in configurations(n):
        final = {}
        for a, b in combinations(range(LEVELS), 2):
            for c in range(LEVELS):
                jobs = (
                    (amp_e[a, b, c], [(a, False), (b, False),
                                      (LEVELS + c, False), (HOT_E, True)]),
                    (amp_h[a, b, c], [(LEVELS + a, False), (LEVELS + b, False),
                                      (c, False), (HOT_H, True)]))
                for amplitude, operators in jobs:
                    end, sign = act_string(start, operators)
                    if sign:
                        final[end] = final.get(end, 0) + sign * amplitude
        columns.append(final)
    ends = sorted(set(key for col in columns for key in col))
    index = {end: i for i, end in enumerate(ends)}
    matrix = np.zeros((len(ends), len(columns)), complex)
    for j, col in enumerate(columns):
        for end, amplitude in col.items():
            matrix[index[end], j] = amplitude
    return matrix.conj().T @ matrix


shape = (LEVELS, LEVELS, LEVELS)
phase_e = np.exp(2j * np.pi * rng.random(shape))
phase_h = np.exp(2j * np.pi * rng.random(shape))
fock_strength, eigen_range = {}, {}
for n in (2, 3, 4):
    strength = strength_matrix(n, phase_e, phase_h)
    diagonal = np.diag(strength).real
    # Every definite configuration has the counted initial rate: no cross terms.
    assert np.allclose(diagonal, 2 * triples_formula(n), atol=1e-10)
    fock_strength[n] = diagonal.mean()
    values = np.linalg.eigvalsh(strength)
    eigen_range[n] = (max(values[0], 0.0), values[-1])
# Superpositions of configurations can interfere.
assert eigen_range[2][1] - eigen_range[2][0] > 0.1

# The two kinds of triple may have different rates: the ratio is unchanged.
uneven_kinds = [np.diag(strength_matrix(n, 2.0 * phase_e, 0.5 * phase_h)
                        ).real.mean() for n in (2, 3)]
ratio_uneven_kinds = uneven_kinds[1] / uneven_kinds[0]
assert abs(ratio_uneven_kinds - 4.5) < 1e-10

# All triples different, but all configurations equally likely.
random_e = phase_e * rng.exponential(size=shape)
random_h = phase_h * rng.exponential(size=shape)
random_diagonals = [np.diag(strength_matrix(n, random_e, random_h)).real
                    for n in (2, 3)]
ratio_sampled = random_diagonals[1].mean() / random_diagonals[0].mean()
assert abs(ratio_sampled - 4.5) < 1e-10
assert np.ptp(random_diagonals[0]) > 0.1   # the single rates really differ

# ---- Worked example: rough typical inputs in the regime of CdSe ----
radius_nm = 2.0
tau2_ps = 50.0
radiative_ps = 20000.0
cooling_ps = 1.0
mass_ratio = 0.13
temperature = 300.0

k_triple = 1 / (tau2_ps * 2 * triples_formula(2))
W = {n: 2 * k_triple * triples_formula(n) for n in (2, 3, 4)}
tau = {n: 1 / W[n] for n in W}
ratio = tau[2] / tau[3]

# One random exponential clock per explicit triple; the first one to ring acts.
samples = 200000
clock_mean = {}
for n in (2, 3):
    eeh, ehh = list_triples(n)
    first = np.full(samples, np.inf)
    for triple in eeh + ehh:
        first = np.minimum(first, rng.exponential(1 / k_triple, samples))
    clock_mean[n] = first.mean()
    assert abs(clock_mean[n] / tau[n] - 1) < 0.012   # over five standard errors
clock_ratio = clock_mean[2] / clock_mean[3]
assert abs(clock_ratio - 4.5) < 0.08                 # over five standard errors

# Cascade 3 -> 2 -> 1: matrix exponential against the two-exponential formula.
time_ps = 20.0
generator = np.array([[-W[3], 0, 0], [W[3], -W[2], 0], [0, W[2], 0]])
populations = expm(generator * time_ps) @ np.array([1.0, 0, 0])
p3 = np.exp(-W[3] * time_ps)
p2 = W[3] / (W[3] - W[2]) * (np.exp(-W[2] * time_ps) - p3)
assert np.allclose(populations, [p3, p2, 1 - p3 - p2], atol=1e-12)
mean_to_one = np.linalg.solve(-generator[:2, :2], [1.0, 0]).sum()
assert abs(mean_to_one - tau[3] - tau[2]) < 1e-9

volume_nm3 = 4 * np.pi * radius_nm**3 / 3
auger_coefficient = k_triple * 1e12 * (volume_nm3 * 1e-21)**2
continuum_step_ratio = 3**3 / 2**3
continuum_carrier_ratio = 3**2 / 2**2

# ---- Sizes of neglected effects ----
# Radiation: every electron may meet every hole (upper estimate).
ratio_radiative = ((W[3] + 9 / radiative_ps) / (W[2] + 4 / radiative_ps))
radiative_share = (4 / radiative_ps) / W[2]

# Hard-wall sphere: S and P electron levels, checked on a radial grid.
root_s = brentq(lambda z: spherical_jn(0, z), 3.0, 3.3)
root_p = brentq(lambda z: spherical_jn(1, z), 4.0, 5.0)
points = 800
step = 1 / (points + 1)
r = step * np.arange(1, points + 1)
for ell, root in ((0, root_s), (1, root_p)):
    lowest = eigh_tridiagonal(2 / step**2 + ell * (ell + 1) / r**2,
                              -np.ones(points - 1) / step**2,
                              eigvals_only=True, select="i",
                              select_range=(0, 0))[0]
    assert abs(lowest / root**2 - 1) < 1e-3          # grid error
energy_unit = const.hbar**2 / (2 * mass_ratio * const.m_e
                               * (radius_nm * 1e-9)**2) / const.e
splitting = energy_unit * (root_p**2 - root_s**2)
thermal = const.k * temperature / const.e
assert splitting > 10 * thermal


def shell_ratio(x):
    """Third electron in P; triples containing it have relative rate x."""
    total = 0.0
    eeh3, ehh3 = list_triples(3)
    for pair, hole in eeh3:
        total += x if 2 in pair else 1.0
    for electron, pair in ehh3:
        total += x if electron == 2 else 1.0
    return total / sum(len(kind) for kind in list_triples(2))


for x in (0.0, 0.3, 0.5, 1.0, 1.5):
    assert abs(shell_ratio(x) - 2.25 * (1 + x)) < 1e-12


def spin_strength(pair_spins, partner_spins, phase):
    """Spin-conserving direct minus exchange strengths, summed over triples."""
    total = 0.0
    for a, b in combinations(pair_spins, 2):
        for partner in partner_spins:
            for final in (0, 1):
                direct = int(a == partner and b == final)
                exchange = int(b == partner and a == final)
                total += abs(direct - exchange * np.exp(1j * phase))**2
    return total


def spin_ratio(phase):
    two = 2 * spin_strength([0, 1], [0, 1], phase)
    three = np.mean([spin_strength([0, 1, s], [0, 1, t], phase)
                     + spin_strength([0, 1, t], [0, 1, s], phase)
                     for s in (0, 1) for t in (0, 1)])
    return three / two


for phase in (0.0, 0.7, np.pi / 2, 2.5, np.pi):
    w = abs(1 - np.exp(1j * phase))**2
    assert abs(spin_ratio(phase) - (3 + 0.75 * w)) < 1e-12

# ---- Output ----
for n in (1, 2, 3, 4):
    eeh, ehh = list_triples(n)
    print(f"N={n}: eeh triples {len(eeh)}, ehh triples {len(ehh)}, "
          f"total {len(eeh) + len(ehh)}")
for n in (2, 3, 4):
    print(f"Fermion-operator strength, N={n}: {fock_strength[n]:.6f} (unit k)")
for n in (2, 3):
    print(f"Superposition strengths, N={n}: {eigen_range[n][0]:.3f} to "
          f"{eigen_range[n][1]:.3f} (unit k)")
print(f"Ratio, eeh rate 16 times ehh rate: {ratio_uneven_kinds:.6f}")
print(f"Mean-rate ratio, unequal triples, uniform sampling: {ratio_sampled:.6f}")
print(f"Input radius: {radius_nm:.1f} nm")
print(f"Input tau_2: {tau2_ps:.1f} ps")
print(f"Input radiative time per pair: {radiative_ps / 1000:.1f} ns")
print(f"Input cooling time: {cooling_ps:.1f} ps")
print(f"Input electron mass: {mass_ratio:.2f} m_e")
print(f"Input temperature: {temperature:.0f} K")
print(f"Rate of one triple k: {k_triple:.5f} 1/ps")
for n in (2, 3, 4):
    print(f"W_{n}: {W[n]:.5f} 1/ps; tau_{n}: {tau[n]:.3f} ps")
print(f"Lifetime ratio tau_2/tau_3: {ratio:.4f}")
print(f"Random-clock tau_2: {clock_mean[2]:.2f} ps")
print(f"Random-clock tau_3: {clock_mean[3]:.2f} ps")
print(f"Random-clock ratio: {clock_ratio:.3f}")
print(f"Mean time from 3 pairs to 1: {mean_to_one:.2f} ps")
print(f"Populations at {time_ps:.0f} ps, N=3,2,1: {populations[0]:.4f}, "
      f"{populations[1]:.4f}, {populations[2]:.4f}")
print(f"Volume: {volume_nm3:.2f} nm^3")
print(f"Continuum Auger coefficient kV^2: {auger_coefficient:.3e} cm^6/s")
print(f"Continuum step-time ratio: {continuum_step_ratio:.3f}")
print(f"Continuum per-carrier ratio: {continuum_carrier_ratio:.3f}")
print(f"Radiative/Auger rate at N=2: {100 * radiative_share:.2f} %")
print(f"Ratio with radiation included: {ratio_radiative:.4f}")
print(f"Cooling time/tau_2: {100 * cooling_ps / tau[2]:.1f} %")
print(f"Cooling time/tau_3: {100 * cooling_ps / tau[3]:.1f} %")
print(f"Hard-wall S-P splitting: {splitting:.3f} eV")
print(f"Thermal energy kT: {thermal:.4f} eV")
print(f"Splitting/kT: {splitting / thermal:.1f}")
for x in (0.0, 0.5, 1.0, 1.5):
    print(f"Ratio for P-triple relative rate x={x:.1f}: {shell_ratio(x):.3f}")
for degrees in (0, 90, 180):
    print(f"Spin-model mean-rate ratio, exchange phase {degrees} deg: "
          f"{spin_ratio(np.radians(degrees)):.3f}")
print("PASS")
```

Running it gives:

```
N=1: eeh triples 0, ehh triples 0, total 0
N=2: eeh triples 2, ehh triples 2, total 4
N=3: eeh triples 9, ehh triples 9, total 18
N=4: eeh triples 24, ehh triples 24, total 48
Fermion-operator strength, N=2: 4.000000 (unit k)
Fermion-operator strength, N=3: 18.000000 (unit k)
Fermion-operator strength, N=4: 48.000000 (unit k)
Superposition strengths, N=2: 0.000 to 29.408 (unit k)
Superposition strengths, N=3: 4.336 to 36.442 (unit k)
Ratio, eeh rate 16 times ehh rate: 4.500000
Mean-rate ratio, unequal triples, uniform sampling: 4.500000
Input radius: 2.0 nm
Input tau_2: 50.0 ps
Input radiative time per pair: 20.0 ns
Input cooling time: 1.0 ps
Input electron mass: 0.13 m_e
Input temperature: 300 K
Rate of one triple k: 0.00500 1/ps
W_2: 0.02000 1/ps; tau_2: 50.000 ps
W_3: 0.09000 1/ps; tau_3: 11.111 ps
W_4: 0.24000 1/ps; tau_4: 4.167 ps
Lifetime ratio tau_2/tau_3: 4.5000
Random-clock tau_2: 49.89 ps
Random-clock tau_3: 11.10 ps
Random-clock ratio: 4.496
Mean time from 3 pairs to 1: 61.11 ps
Populations at 20 ps, N=3,2,1: 0.1653, 0.6493, 0.1854
Volume: 33.51 nm^3
Continuum Auger coefficient kV^2: 5.615e-30 cm^6/s
Continuum step-time ratio: 3.375
Continuum per-carrier ratio: 2.250
Radiative/Auger rate at N=2: 1.00 %
Ratio with radiation included: 4.4777
Cooling time/tau_2: 2.0 %
Cooling time/tau_3: 9.0 %
Hard-wall S-P splitting: 0.756 eV
Thermal energy kT: 0.0259 eV
Splitting/kT: 29.3
Ratio for P-triple relative rate x=0.0: 2.250
Ratio for P-triple relative rate x=0.5: 3.375
Ratio for P-triple relative rate x=1.0: 4.500
Ratio for P-triple relative rate x=1.5: 5.625
Spin-model mean-rate ratio, exchange phase 0 deg: 3.000
Spin-model mean-rate ratio, exchange phase 90 deg: 4.500
Spin-model mean-rate ratio, exchange phase 180 deg: 6.000
PASS
```
